# Vacuum-level step of a dipole layer on a metal electrode: a numerical check

```python
# Result under test: a uniform layer of N dipoles per area, each with outward
# normal moment mu, embedded in a medium of relative permittivity eps_r on a
# metal, raises the potential just outside by  step = N*mu/(eps0*eps_r).
# The electron vacuum level outside falls by e*step (plus end outward).
# mu is the moment of the embedded charges before the medium responds.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

e, eps0, kB = sc.e, sc.epsilon_0, sc.k
nm = 1e-9
debye = 1e-21 / sc.c              # C m
N = 1e18                          # dipoles per m^2
mu = 1.0 * debye
eps_r = 2.0
step = N * mu / (eps0 * eps_r)    # V
unscreened = N * mu / eps0        # V


# Poisson equation over a grounded metal, zero field far outside.
# Two Gaussian charge sheets of opposite sign carry the dipole moment.
def solve_poisson(centre, separation=0.3*nm, thickness=1.0*nm,
                  width=0.04*nm, length=3.0*nm, n=3000):
    h = length / n
    z = h * np.arange(1, n + 1)
    z_mid = h * (np.arange(n + 1) + 0.5)
    eps_mid = np.where(z_mid < thickness, eps_r, 1.0)
    eps_mid[-1] = 0.0             # no flux through the outer end
    sigma = N * mu / separation

    def sheet(z0):
        return (np.exp(-(z - z0)**2 / (2 * width**2))
                / (width * np.sqrt(2 * np.pi)))

    rho = sigma * (sheet(centre + separation/2)
                   - sheet(centre - separation/2))
    bands = np.zeros((3, n))
    bands[0, 1:] = eps_mid[1:n]
    bands[1] = -(eps_mid[:n] + eps_mid[1:])
    bands[2, :-1] = eps_mid[1:n]
    V = solve_banded((1, 1), bands, -rho * h**2 / eps0)
    return V[-1], np.max(np.abs(np.diff(V))) / h


step_poisson, peak_field = solve_poisson(0.5*nm)
assert abs(step_poisson / step - 1) < 1e-3
# the shape of the dipole layer must not matter while it stays in the medium
step_other, _ = solve_poisson(0.45*nm, separation=0.15*nm)
assert abs(step_other / step - 1) < 1e-3
# dipoles centred on the outer face of the medium: half of each in vacuum
step_edge, _ = solve_poisson(1.0*nm)
edge_formula = unscreened * (0.5 / eps_r + 0.5)
assert abs(step_edge / edge_formula - 1) < 5e-3

# Explicit sum over rigid point dipoles in vacuum and their metal images.
spacing = 1 / np.sqrt(N)
radius = 600 * spacing
index = np.arange(-600, 601) * spacing
X, Y = np.meshgrid(index, index)
inside = X**2 + Y**2 <= radius**2
X, Y = X[inside], Y[inside]
height_dipole = 0.5 * nm          # above the metal plane
height_probe = 1.5 * nm           # above the metal plane


def sheet_potential(x, y, dz):
    r2 = (X - x)**2 + (Y - y)**2 + dz**2
    return mu * dz / (4 * np.pi * eps0) * np.sum(r2**-1.5)


d_real = height_probe - height_dipole
d_image = height_probe + height_dipole
V_real = sheet_potential(0, 0, d_real)
V_top = V_real + sheet_potential(0, 0, d_image)
V_hollow = (sheet_potential(spacing/2, spacing/2, d_real)
            + sheet_potential(spacing/2, spacing/2, d_image))
V_mean = (V_top + V_hollow) / 2
# tolerance covers the finite disk (about distance/radius) and the ripple
assert abs(V_mean / unscreened - 1) < 5e-3
assert abs(V_real / (unscreened / 2) - 1) < 2e-2
ripple = V_top - V_hollow
G = 2 * np.pi / spacing
ripple_law = 4 * unscreened * (np.exp(-G*d_real) + np.exp(-G*d_image))
assert abs(ripple / ripple_law - 1) < 1e-2

# Thermionic injection: supply of electrons above the barrier.
T = 300.0
kT = kB * T / e                   # eV
barrier = 0.6                     # eV, without dipoles
barrier_new = barrier - step      # eV


def supply(phi):
    return quad(lambda u: np.log1p(np.exp(-phi/kT - u)), 0, 40,
                epsabs=0, epsrel=1e-9)[0]


gain = np.exp(step / kT)
gain_integral = supply(barrier_new) / supply(barrier)
assert abs(gain_integral / gain - 1) < 1e-4

# Image-force lowering in the semiconductor.
# The monolayer's own permittivity and dipole potential are left out.
F = 1e7                           # V/m, equal to 0.1 MV/cm
eps_s = 3.0


def image_lowering(x_nm):         # eV below the bare barrier
    x = x_nm * nm
    return e / (16 * np.pi * eps0 * eps_s * x) + F * x


best = minimize_scalar(image_lowering, bounds=(0.5, 30), method="bounded",
                       options={"xatol": 1e-8})
lowering, x_top = best.fun, best.x
lowering_formula = np.sqrt(e * F / (4 * np.pi * eps0 * eps_s))
assert abs(lowering / lowering_formula - 1) < 1e-6
assert x_top > 1.0                # this maximum lies beyond the monolayer

# Tunnelling through the monolayer: square barrier, free-electron mass.
excess = 0.5                      # eV, barrier top above electron energy
kinetic = 0.5                     # eV, on both sides
unit = 2 * sc.m_e * e / sc.hbar**2 * nm**2     # 1/(eV nm^2)
kappa, k_out = np.sqrt(unit * excess), np.sqrt(unit * kinetic)


def transmission(d):              # d in nm
    sol = solve_ivp(lambda x, y: [y[1], kappa**2 * y[0]], (d, 0),
                    np.array([1.0 + 0j, 1j * k_out]),
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incident = (psi + dpsi / (1j * k_out)) / 2
    return 1 / abs(incident)**2


T_layer = transmission(1.0)
decay = np.log(T_layer / transmission(1.2)) / 0.2
assert abs(decay / (2 * kappa) - 1) < 1e-2

print(f"dipole density N = {N:.1e} m^-2")
print(f"lattice spacing = {spacing/nm:.3f} nm")
print(f"1 debye = {debye:.5e} C m")
print(f"vacuum permittivity = {eps0:.5e} F/m")
print(f"layer permittivity = {eps_r:.1f}")
print(f"moment per area N*mu = {N*mu:.5e} C/m")
print(f"eps0*eps_r = {eps0*eps_r:.5e} F/m")
print(f"step from formula = {step:.4f} V")
print(f"step from Poisson equation = {step_poisson:.4f} V")
print(f"same, sheets 0.15 nm apart = {step_other:.4f} V")
print(f"unscreened step (eps_r = 1) = {unscreened:.4f} V")
print(f"lattice sum, dipoles and images = {V_mean:.4f} V")
print(f"lattice sum, dipoles only = {V_real:.4f} V")
print(f"step, dipoles half in vacuum, Poisson = {step_edge:.4f} V")
print(f"same from formula = {edge_formula:.4f} V")
print(f"unscreened ripple 1 nm above dipoles = {ripple*1e3:.2f} mV")
print(f"ripple from decay law = {ripple_law*1e3:.2f} mV")
print(f"peak field, sheets 0.3 nm apart = {peak_field/1e8:.2f} MV/cm")
print(f"mean field over 1 nm layer = {step/nm/1e8:.2f} MV/cm")
print(f"temperature = {T:.0f} K")
print(f"kT = {kT:.5f} eV")
print(f"barrier without dipoles = {barrier:.3f} eV")
print(f"barrier with dipoles = {barrier_new:.3f} eV")
print(f"supply factor exp(e*step/kT) = {gain:.0f} (no unit)")
print(f"supply factor from integral = {gain_integral:.0f} (no unit)")
print(f"applied field = {F/1e8:.2f} MV/cm")
print(f"semiconductor permittivity = {eps_s:.1f}")
print(f"image-force lowering = {lowering:.4f} eV")
print(f"barrier top distance from metal = {x_top:.2f} nm")
print(f"tunnel barrier above electron energy = {excess:.2f} eV")
print(f"kinetic energy on both sides = {kinetic:.2f} eV")
print(f"tunnel decay constant 2*kappa = {2*kappa:.2f} 1/nm")
print(f"transmission of 1 nm layer = {T_layer:.2e} (no unit)")
print(f"supply factor times transmission = {gain*T_layer:.1f} (no unit)")
print("tests ok")
```

Running it gives:

```
dipole density N = 1.0e+18 m^-2
lattice spacing = 1.000 nm
1 debye = 3.33564e-30 C m
vacuum permittivity = 8.85419e-12 F/m
layer permittivity = 2.0
moment per area N*mu = 3.33564e-12 C/m
eps0*eps_r = 1.77084e-11 F/m
step from formula = 0.1884 V
step from Poisson equation = 0.1884 V
same, sheets 0.15 nm apart = 0.1884 V
unscreened step (eps_r = 1) = 0.3767 V
lattice sum, dipoles and images = 0.3759 V
lattice sum, dipoles only = 0.1896 V
step, dipoles half in vacuum, Poisson = 0.2825 V
same from formula = 0.2825 V
unscreened ripple 1 nm above dipoles = 2.82 mV
ripple from decay law = 2.82 mV
peak field, sheets 0.3 nm apart = 6.28 MV/cm
mean field over 1 nm layer = 1.88 MV/cm
temperature = 300 K
kT = 0.02585 eV
barrier without dipoles = 0.600 eV
barrier with dipoles = 0.412 eV
supply factor exp(e*step/kT) = 1460 (no unit)
supply factor from integral = 1460 (no unit)
applied field = 0.10 MV/cm
semiconductor permittivity = 3.0
image-force lowering = 0.0693 eV
barrier top distance from metal = 3.46 nm
tunnel barrier above electron energy = 0.50 eV
kinetic energy on both sides = 0.50 eV
tunnel decay constant 2*kappa = 7.25 1/nm
transmission of 1 nm layer = 2.85e-03 (no unit)
supply factor times transmission = 4.2 (no unit)
tests ok
```
